# Three azimuthal variants of a 2mm silicide face on silicon (111), part 2

A film whose face has the group 2mm lies on Si(111). We ask how many orientations the substrate symmetry generates from one given epitaxial relation. Lengths are in nm and angles in degrees. The axes $x$, $y$, $z$ run along Si$[1\bar10]$, $[11\bar2]$, $[111]$, and azimuths are measured from $x$ towards $y$. The film axes $a$ and $c$ lie in the surface, and $b$ is the normal.

An in-plane direction with azimuth $\psi$ is carried

$$
\text{by a rotation } r(\theta):\ \psi\to\psi+\theta,\qquad
\text{by a reflection } m(\beta):\ \psi\to 2\beta-\psi .
$$

The silicon group $G$ is 3m, with $|G|=6$: rotations by $0^\circ,120^\circ,240^\circ$ and mirrors with lines at $\beta=30^\circ,90^\circ,150^\circ$. With $a$ along $x$, the film group is

$$
F=\{\,r(0),\ r(180^\circ),\ m(0),\ m(90^\circ)\,\}.
$$

Here $m(0)$ reverses $c$ and $m(90^\circ)$ reverses $a$. Translations are disregarded: an operation belongs to $F$ if it maps the film crystal onto itself when followed by some translation.

A placement $R$ of the film has the orientation $RF=\{Rf:\ f\in F\}$, a coset, labelled by the azimuth $\varphi$ of the $a$ axis modulo $180^\circ$. An operation $g$ of $G$ carries $RF$ into $gRF$; the orientations so reached form an orbit. The operations shared by substrate and film, and the number of variants, are

$$
S=G\cap RFR^{-1},\qquad N=\frac{|G|}{|S|}.
$$

The azimuths in an orbit are, modulo $180^\circ$,

$$
\varphi+60^\circ k\quad\text{and}\quad-\varphi+60^\circ k,\qquad k=0,1,2 .
$$

If $\varphi$ is a multiple of $30^\circ$, one mirror is shared, $|S|=2$ and $N=3$; otherwise $N=6$. The orbits $0^\circ,60^\circ,120^\circ$ and $30^\circ,90^\circ,150^\circ$ are different epitaxial relations: the shared mirror reverses $a$ in the first and $c$ in the second, and no operation of the silicon connects them. The top silicon layer alone would have 6mm, with twelve members, but still gives three variants at $\varphi=0$.

### A PtSi-like film, atom by atom

As a worked case take an orthorhombic crystal of space group Pnma, with cell edges $a=0.56$ nm, $b=0.36$ nm and $c=0.59$ nm. These are rough values for PtSi. The $b$ axis is placed along Si[111], $a$ along $[1\bar10]$ and $c$ along $[11\bar2]$ (its sign is immaterial). This alignment is assumed, not predicted.

In fractions of the cell edges $(a,b,c)$, each element occupies

$$
(x,\tfrac14,z),\quad(x+\tfrac12,\tfrac14,\tfrac12-z),\quad
(-x,\tfrac34,-z),\quad(\tfrac12-x,\tfrac34,z+\tfrac12),
$$

with roughly $x=0.01,\ z=0.19$ for Pt and $x=0.18,\ z=0.58$ for Si. Consider two operations on a general point:

$$
A:(X,Y,Z)\to(X+\tfrac12,\,Y,\,\tfrac12-Z),
$$
$$
B:(X,Y,Z)\to(\tfrac12-X,\,Y+\tfrac12,\,Z+\tfrac12).
$$

Up to whole cell edges, $A$ exchanges the first site with the second and the third with the fourth. $B$ exchanges the first with the fourth and the second with the third. Both are symmetries of the crystal. $A$ reverses $c$ and $B$ reverses $a$. Their product reverses both, so it is a half-turn about $b$. Since $a\ne c$, the rectangular net allows nothing further, and the orientation group is 2mm with four members.

The two operations differ in one respect. $A$ shifts the crystal within the surface plane. $B$ and the half-turn also shift it by $b/2$ along the normal. The atoms lie in planes at heights $\frac14b$ and $\frac34b$, so $B$ exchanges the two kinds of plane. A film whose lowest plane is prescribed is not left unchanged by $B$.

Could another translation avoid the vertical shift? The plane at $\frac14b$ contains, for each element, atoms at $(x,z)$ and $(x+\frac12,\frac12-z)$. Let $X\to u-X$, $Z\to Z+w$ map this plane onto itself. If each Pt atom goes to itself, up to whole cell edges, then $w=0$ and $u=2\times0.01=0.02$. With $w=0$ the two Si atoms cannot be exchanged, because they lie at the different values $0.58$ and $\frac12-0.58\equiv0.92$ of $Z$. Each Si atom must then go to itself too, which requires $u=2\times0.18=0.36$, a contradiction. If the two Pt atoms are exchanged, then $w=\frac12-2z$ from the first and $w=2z-\frac12$ from the second. These agree up to an integer only if $4z$ is an integer, whereas $4z=0.76$ for Pt. No such translation exists. Nor is there a half-turn without a vertical shift, since its product with $A$ would be a reflection of the excluded kind. At fixed termination the film group has two members, the identity and the reflection that reverses $c$.

### Orientations and interface structures

The theorem can be applied again with this smaller film group. At $\varphi=0$ the mirror shared with silicon is the one that reverses $a$, which the terminated film lacks. Now $|S|=1$, and there are $6/1=6$ interface structures. They have three azimuths, with two structures at each. The two are related by a half-turn of the terminated film or, equivalently, by starting the film with the other atomic plane. Since an operation of the silicon connects them, they have the same energy.

At $\varphi=90^\circ$ the shared mirror reverses $c$, and the terminated film does possess it. Then $|S|=2$ and one orbit has $6/2=3$ members. Starting the film with the other plane gives a second orbit of three, and symmetry does not tie its energy to that of the first. Direct enumeration of the cosets gives six and three for the two alignments.

The count of three therefore refers to what a diffraction azimuth shows. A microscope that resolves the atomic planes at the interface may distinguish more structures. Rigid shifts parallel to the surface, which this count also disregards, can add further domains.

### Equal energy and equal population

Let $E(RF)$ be the interface energy of an orientation, minimised over rigid shifts and terminations. Apply an operation $g$ of $G$ to film and substrate together. All interatomic distances are preserved, and so is the energy. The substrate is the same as before, while the film now has the orientation $gRF$. Hence

$$
E(gRF)=E(RF)\quad\text{for every } g\in G .
$$

All variants of one orbit have the same interface energy. A model shows the same thing at one fixed placement. A round patch of the film was set $0.25$ nm above a bilayer-terminated silicon crystal, and each pair of atoms across the interface was given an energy proportional to $e^{-r/(0.05\ \mathrm{nm})}$, with half the weight for the Si atoms of the film. The six images of the patch under $G$ agreed to a relative $2\times10^{-16}$, which is rounding. Turning the patch by $90^\circ$ about the same axis changed the energy by a relative $2\times10^{-2}$ for a patch of radius 1.2 nm. This number belongs to that patch alone: with the lateral shift it varies between about $-2\times10^{-2}$ and $+2\times10^{-2}$, and it falls to about $10^{-3}$ at radii of 2 to 5 nm and to $10^{-4}$ near 10 nm. This pair energy is not a model of PtSi bonding. Nor does the second number by itself prove that the two alignments are inequivalent, because at a fixed placement a mere rigid shift of the film also changes the energy. Their inequivalence follows from the symmetry argument above: no operation of the silicon connects them.

Equal energies lead to equal expected populations if the growth conditions have the symmetry of the substrate as well. A vapour beam at a slant or a temperature gradient along the surface can favour one variant. Even without such a bias, a particular sample with a finite number of grains will not have equal areas.

### Miscut: the orbit splits

A wafer cut slightly off (111) has steps, and the steps lower the symmetry. Only those operations of $G$ remain that leave the direction of miscut unchanged.

For a miscut towards $[11\bar2]$, the $y$ direction, the identity and $m(90^\circ)$ remain. This mirror sends $\varphi$ to $180^\circ-\varphi$. The variant at $0^\circ$ stays in place, while those at $60^\circ$ and $120^\circ$ are exchanged. The orbit of three splits into one and two. The pair must still have equal energies, but the single variant may be favoured or suppressed.

For a miscut towards $[1\bar10]$, no mirror line lies along the direction of miscut, and only the identity remains. The three variants are then unrelated. Enumeration gives orbit sizes 1, 2 in the first case and 1, 1, 1 in the second. The three orientations can still occur on such a wafer; what is lost is the reason for their equality.

At a miscut of $0.3^\circ$ and a step height of $0.3136$ nm, the terraces have the width

$$
\frac{0.3136\ \mathrm{nm}}{\tan0.3^\circ}=60\ \mathrm{nm}.
$$

A nucleus a few nanometres wide can form in the middle of such a terrace, where the full 3m symmetry is a good approximation. A nucleus that forms at a step does not see that symmetry.

How small a bias is enough? Suppose that the numbers of nuclei follow Boltzmann factors. A ratio of 2:1 between two variants requires an energy difference $k_BT\ln2$ per nucleus. At 773 K, $k_BT=66.6$ meV, and for a nucleus with an interface area of $20\ \mathrm{nm}^2$

$$
\frac{66.6\ \mathrm{meV}\times0.693}{20\ \mathrm{nm}^2}=2.3\ \mathrm{meV/nm^2}.
$$

The bias needed per nucleus is less than the thermal energy. Equal population is thus a much more delicate property than the number of variants.

### What a pole figure shows

In a pole figure, each set of lattice planes appears as a point given by the tilt of its normal from the surface normal and by its azimuth. For the planes $(2\,1\,1)$ the reciprocal vector has the in-plane components $2/a$ and $1/c$ and the normal component $1/b$. Its azimuth from the $a$ axis, $\alpha$, and its tilt, $\chi$, follow from

$$
\tan\alpha=\frac{1/c}{2/a}=\frac{a}{2c}=\frac{0.56}{1.18},
\qquad \alpha=25.4^\circ,
$$
$$
\tan\chi=b\sqrt{\frac4{a^2}+\frac1{c^2}},\qquad \chi=54.9^\circ .
$$

The signs of the first and last index can be chosen freely, so one variant has four such poles in the upper hemisphere, at $\pm\alpha$ and $180^\circ\pm\alpha$. Three variants give twelve poles, at

$$
60^\circ k\pm25.4^\circ .
$$

They form six close pairs, beginning with $25.4^\circ$ and $34.6^\circ$. The decimals belong to the model cell: the rounding of its edges to two figures leaves the pole angles uncertain by about half a degree. The $\{011\}$ poles lie along the $c$ axis, at a tilt of $31.4^\circ$. There are two per variant, hence six in all, at $30^\circ,90^\circ,\dots,330^\circ$. With scattering weights proportional to atomic number, the amplitudes of the 211 and 011 reflections are 0.83 and 0.71 of the largest possible value, so neither is forbidden or accidentally weak in this model.

The positions of the poles have sixfold symmetry although the silicon has only a threefold axis. The set of variants is unchanged by the threefold rotations of the substrate, and each variant is unchanged by its own half-turn. Together they generate rotations by $60^\circ$. The intensities share this symmetry if the populations are equal.

The pole positions also distinguish the two alignments. With the film turned by $90^\circ$, the $\{011\}$ poles move to $0^\circ,60^\circ,\dots,300^\circ$.

### A small twist turns three into six

Suppose the film does not lie on the mirror but is twisted by $0.5^\circ$. The mirror is no longer shared, and the theorem gives $N=6$. By the formula for general azimuths, each of the three directions splits into a pair at $\pm0.5^\circ$, separated by $1.0^\circ$. The number of variants jumps, while the pole figure changes only slightly.

Whether the splitting is visible depends on the size of the grains. A grain of width $L$ spreads its reflections by about $1/L$ in reciprocal space. For the 211 pole, whose in-plane length is $q_\parallel=\sqrt{4/a^2+1/c^2}$, this is an azimuthal spread of about $1/(Lq_\parallel)$. With $L=20$ nm the estimate is about $0.7^\circ$, somewhat less than the splitting of $1.0^\circ$, so the pair could still show two maxima if nothing else broadens the poles. With $L=10$ nm the spread doubles to about $1.4^\circ$, and the pair merges into what looks like a single broadened pole. An observed "three" means three within the angular resolution.

A reason to expect a twist in some films is the mismatch of the two nets. Along $[1\bar10]$, two film cells face three silicon repeats:

$$
\frac{2\times0.56}{3\times0.3840}-1\approx-3\ \%.
$$

Along $[11\bar2]$, one cell faces one repeat:

$$
\frac{0.59}{0.6652}-1\approx-11\ \% .
$$

Both values are relative to silicon. In the second direction the film slips by $0.6652-0.59=0.075$ nm per cell. The silicon net is centred: it contains the vector with components $0.192$ nm along $[1\bar10]$ and $0.333$ nm along $[11\bar2]$. If two film cells are matched to three silicon repeats, the edge $a$ equals half a repeat modulo the net, so a slip of $0.333$ nm already restores the registry. That takes 4.4 cells, about 2.6 nm, so the interface of a film unstrained along $c$ cannot be in one registry throughout. A stretch along $a$ or $c$ leaves the film rectangular and does not change the count. A shear within the surface plane or a small twist removes the shared mirror. Whether the mismatch causes one here is not decided by this model.

### Beside real PtSi contacts

PtSi is a contact metal on silicon, and its orthorhombic structure is the one used here. The cell edges are typical to the two figures given; the atomic coordinates are rougher, but the variant count does not depend on their precise values. Epitaxial PtSi on Si(111) is known to form domains with different azimuths, which is the kind of structure described here, but the alignment chosen above is an assumption of the example. The same cell offers another natural face, with $a$ as the normal. Its net $b\times c$ is nearly hexagonal ($c/b=1.64$ against $\sqrt3$) and meets the silicon repeats one to one, with mismatches of $-6\ \%$ and $-11\ \%$. That face also has 2mm and three variants, but its 211 poles are tilted by $42^\circ$ and its $\{011\}$ poles lie in the surface plane. The count carries over between the two faces; the pole angles, the mismatches and the analysis of terminations given above do not. Two assumptions need not hold in devices. Films made by reacting platinum with silicon can contain grains with other faces parallel to the surface, and each such relation has its own orbit. Moreover, a device may be built on Si(001) instead. That surface, averaged over its two kinds of terrace, has the group 4mm with eight members. A 2mm film with both mirrors aligned to it shares all four of its operations, and the number of variants falls from three to $8/4=2$.

## Values computed for the example and the checks

```
Si lattice parameter: 0.5431 nm
Si(111) repeat along [1-10], [11-2]: 0.3840, 0.6652 nm
film cell a, b, c (rough): 0.56, 0.36, 0.59 nm
film sites x, z (rough): Pt 4c [0.01 0.19]  Si 4c [0.18 0.58]
order of Si(111) group: 6 (3 rotations)
order of film orientation group: 4 (2 rotations)
order of film group at fixed termination: 2
order of group of top Si layer alone: 12
film azimuth  0 deg: stabiliser order 2, variants 3
film azimuth  7 deg: stabiliser order 1, variants 6
film azimuth 15 deg: stabiliser order 1, variants 6
film azimuth 30 deg: stabiliser order 2, variants 3
film azimuth 45 deg: stabiliser order 1, variants 6
film azimuth 60 deg: stabiliser order 2, variants 3
film azimuth 75 deg: stabiliser order 1, variants 6
film azimuth 90 deg: stabiliser order 2, variants 3
a-axis azimuths modulo 180 deg: [0.0, 60.0, 120.0]
variants on top Si layer alone: 3
interface structures, fixed termination, azimuth 0 deg: 6
interface structures, fixed termination, azimuth 90 deg: 3
orbit sizes, miscut toward [11-2]: [1, 2]
orbit sizes, miscut toward [1-10]: [1, 1, 1]
model energy, largest relative spread over orbit: 2.2e-16
model energy, relative change for film turned 90 deg: 2.0e-02
{211} poles: 12, tilt 54.9 deg
{211} azimuths (deg): 25.4 34.6 85.4 94.6 145.4 154.6 205.4 214.6 265.4 274.6 325.4 334.6
{011} poles: 6, tilt 31.4 deg
{011} azimuths (deg): 30.0 90.0 150.0 210.0 270.0 330.0
relative amplitude of 211, 011 (Z-weighted): 0.83, 0.71
mismatch of 2a to 3 Si repeats along [1-10]: -2.8 %
mismatch of c to 1 Si repeat along [11-2]: -11.3 %
registry beat length along [11-2]: 5.2 nm
assumed twist off the mirror: 0.5 deg, variants 6
splitting of each variant pair by twist: 1.0 deg
{211} azimuthal broadening, 20 nm grain (estimate): 0.72 deg
Si(111) step height: 0.3136 nm
terrace width at 0.3 deg miscut: 60 nm
thermal energy at 773 K: 66.6 meV
energy bias for 2:1 populations, 20 nm2 nucleus: 2.31 meV/nm2
```
